# Opposite surface preferences do not cancel under a top coat

**Result.** A film of symmetric AB lamellae lies between a substrate and a top coat. Let $D_b$ and $D_t$ be the differences in wall energy between block A and block B at the substrate and at the top coat. If each wall touches the block it prefers, parallel lamellae have a lower wall energy than perpendicular lamellae by

$$G=\frac{|D_b|+|D_t|}{2}$$

per film area. The signs of $D_b$ and $D_t$ do not enter $G$. They decide at which thicknesses the parallel stack fits without strain: whole multiples of the period for equal signs, odd multiples of half the period for opposite signs.

**Conventions.**

- $\gamma_{A,b}$, $\gamma_{B,b}$, $\gamma_{A,t}$ and $\gamma_{B,t}$ are the energies per area of A and B at the substrate ($b$) and the top coat ($t$).
- $D_b=\gamma_{A,b}-\gamma_{B,b}$ and $D_t=\gamma_{A,t}-\gamma_{B,t}$. A negative value means that the wall prefers A.
- $d$ is the film thickness, $L$ the lamellar period, $L_0$ its equilibrium value in bulk, and $\gamma$ the energy per area of an A–B interface.
- All energies of the film are per film area. A negative difference "parallel minus perpendicular" favours parallel lamellae.
- Two walls are called neutral if no parallel stack has a lower wall energy than the perpendicular lamellae.

**Premises.** Both blocks fill equal volumes, the melt is incompressible and strongly segregated, and the film has uniform thickness. The structures compared are flat parallel stacks and straight perpendicular lamellae. Lines where an A–B interface meets a wall carry no extra energy.

## Problem 1: One wall

Find the wall energy that is saved when a wall is covered by its preferred block instead of by the ends of perpendicular lamellae.

### Solution

**Statement.** The saving is $|D|/2$, where $D=\gamma_A-\gamma_B$ at that wall.

**Proof.** Over one period, perpendicular lamellae expose a width $L/2$ of A and a width $L/2$ of B. Their mean wall energy is

$$\gamma_\perp=\frac1L\left(\frac L2\gamma_A+\frac L2\gamma_B\right)=\frac{\gamma_A+\gamma_B}{2}.$$

A parallel layer exposes a single block. Relative to $\gamma_\perp$ its energy is

$$\gamma_A-\gamma_\perp=+\frac D2,\qquad \gamma_B-\gamma_\perp=-\frac D2 .$$

The lower of the two is $-|D|/2$. It belongs to A if $D<0$ and to B if $D>0$. The period $L$ has dropped out of $\gamma_\perp$, so the walls do not shift the period of perpendicular lamellae. These keep $L=L_0$ at every film thickness.

## Problem 2: Two walls

List the wall energies of all parallel stacks relative to perpendicular lamellae. Find the lowest one, and identify where a cancellation of $D_b$ and $D_t$ does occur.

### Solution

**Statement.** The lowest wall energy is $-G=-(|D_b|+|D_t|)/2$. Opposite preferences cancel in stacks that end in the same block at both walls, and they add in stacks that end in different blocks.

**Proof.** Each wall contributes $+D/2$ if it touches A and $-D/2$ if it touches B. There are four combinations:

| Block at substrate | Block at top coat | Wall energy minus perpendicular |
|---|---|---|
| A | A | $+(D_b+D_t)/2$ |
| B | B | $-(D_b+D_t)/2$ |
| A | B | $+(D_b-D_t)/2$ |
| B | A | $-(D_b-D_t)/2$ |

The better of the first two stacks gains $|D_b+D_t|/2$. The better of the last two gains $|D_b-D_t|/2$. For real numbers,

$$\max\big(|D_b+D_t|,\,|D_b-D_t|\big)=|D_b|+|D_t| ,$$

because the sum has the larger magnitude for equal signs, the difference has it for opposite signs, and in both cases the magnitudes add. This gives $G$.

If $D_t=-D_b$, the first two rows vanish. The last two are $+D_b$ and $-D_b$, and one of them is negative unless $D_b=0$. Since $G$ is a sum of magnitudes, it vanishes if and only if $D_b=0$ and $D_t=0$. Two walls are therefore neutral only if each wall is neutral by itself.

## Problem 3: The thickness that each stack requires

Find the thicknesses at which a parallel stack has the bulk period $L_0$, for equal and for different end blocks.

### Solution

**Statement.** A stack of $m$ periods is unstrained at $d=mL_0$. Equal end blocks require $m=1,2,3,\dots$, and different end blocks require $m=\tfrac12,\tfrac32,\tfrac52,\dots$

**Proof.** Each A–B interface carries one layer of A blocks and one layer of B blocks, each of thickness $L/4$. A domain inside the film consists of two such layers back to back and is $L/2$ thick. A domain at a wall consists of one layer and is $L/4$ thick. With $k$ interfaces there are $k-1$ inner domains and two wall domains, so that

$$d=\frac L4+(k-1)\frac L2+\frac L4=\frac{kL}{2}.$$

Hence $m=k/2$. Crossing an interface changes the block. After an even number of crossings the block is the same as at the start, and $m$ is an integer. After an odd number it is the other block, and $m$ is half an odd integer.

Together with Problem 2 this fixes the role of the signs. For $D_bD_t>0$ the stack that satisfies both walls has integer $m$. For $D_bD_t<0$ it has half-integer $m$. The two series of thicknesses are shifted against each other by $L_0/2$.

## Problem 4: The cost of a thickness that does not fit

A stack of $m$ periods is forced into a film of thickness $d\neq mL_0$. Find its energy relative to unstrained lamellae.

### Solution

**Statement.** With $s=d/(mL_0)$, the ratio of the actual period to the bulk period, the cost per film area is

$$C_m(d)=\gamma\,m\,(s-1)^2(s+2).$$

**Proof.** A unit volume of lamellae contains the interface area $2/L$. The blocks are taken as Gaussian chains stretched over a distance proportional to $L$. Their stretching energy per chain is then proportional to $L^2$, and the number of chains per volume is fixed. The free energy per volume is

$$f(L)=\frac{2\gamma}{L}+\kappa L^2 .$$

The condition $f'(L_0)=0$ gives $-2\gamma/L_0^2+2\kappa L_0=0$, hence $\kappa=\gamma/L_0^3$ and $f(L_0)=3\gamma/L_0$.

In the film, one interface with its two layers has the energy $\tfrac L2 f(L)=\gamma+\tfrac12\kappa L^3$ per area. This function is convex for $L>0$, so at fixed total thickness the energy is lowest when all layers share the strain equally. The period is then $L=d/m=sL_0$. The excess over unstrained lamellae of the same volume is

$$C_m=d\,[f(L)-f(L_0)]=\frac{\gamma d}{L_0}\left(s^2+\frac2s-3\right).$$

Inserting $d=msL_0$ yields $C_m=\gamma m(s^3-3s+2)$, and $s^3-3s+2=(s-1)^2(s+2)$.

Since perpendicular lamellae keep the period $L_0$, the full energy difference between the stack that satisfies both walls and the perpendicular lamellae is

$$\Delta F_m(d)=-G+C_m(d).$$

## Problem 5: Windows and gaps in thickness

Let $m$ run through the series that satisfies both walls, and let $0<G<\gamma$. Find the thicknesses at which $\Delta F_m<0$, and the condition under which neighbouring windows $m$ and $m+1$ leave no gap.

### Solution

**Statement.** Each $m$ has one window around $d=mL_0$, whose edges solve $m(s-1)^2(s+2)=G/\gamma$. With $u=m+\tfrac12$, the windows $m$ and $m+1$ overlap if and only if $G>\gamma\,w(u)$, where

$$w(u)=3u+\frac1{4u}-3u\left(1-\frac1{4u^2}\right)^{2/3}.$$

The function $w$ falls as $u$ grows. Once one gap has closed, all gaps at larger thickness are closed too.

**Proof.** *Windows.* The derivative of $m(s^3-3s+2)$ with respect to $s$ is $3m(s^2-1)$. The cost therefore falls for $s<1$, vanishes at $s=1$ and rises for $s>1$. At $s=0$ it equals $2m\gamma\ge\gamma>G$, and it grows without bound for large $s$. The cost thus equals $G$ once on each side of $s=1$.

*Gaps.* Write $\tau=d/L_0$. Then $C_m/\gamma=\tau^3/m^2-3\tau+2m$, and

$$\frac{C_{m+1}-C_m}{\gamma}=2-\tau^3\left(\frac1{m^2}-\frac1{(m+1)^2}\right).$$

This difference falls steadily with $\tau$. It is positive at $\tau=m$, where $C_m=0$, and negative at $\tau=m+1$, where $C_{m+1}=0$. It vanishes at

$$\tau_\times^3=\frac{2m^2(m+1)^2}{2m+1}.$$

Between $\tau=m$ and $\tau=m+1$ the cheapest stack has $m$ periods below $\tau_\times$ and $m+1$ periods above it. Its cost rises up to $\tau_\times$ and falls afterwards, so $\tau_\times$ is the worst thickness of the interval. There,

$$\frac{C_m}{\gamma}=\frac{2(m+1)^2}{2m+1}+2m-3\tau_\times=\frac{6m^2+6m+2}{2m+1}-3\tau_\times .$$

With $m=u-\tfrac12$ the fraction becomes $3u+1/(4u)$. From $m(m+1)=u^2-\tfrac14$ follows $\tau_\times=u\,(1-1/(4u^2))^{2/3}$. The sum is $w(u)$.

*Monotony.* Put $q=1/(4u^2)$, which is at most $\tfrac14$ because $u\ge1$. Then

$$w=\frac{3}{2\sqrt q}\left[1+\frac q3-(1-q)^{2/3}\right]=\frac32\left(q^{1/2}+\frac{q^{3/2}}9+\dots\right).$$

In the binomial series of $(1-q)^{2/3}$ all coefficients after the first are negative, so every term in the last bracket is positive. Hence $w$ rises with $q$ and falls with $u$.

The first term of the series equals $3/(4u)$, which gives $w(u)>3/(4u)$. Every gap with $u\le 3\gamma/(4G)$ is therefore open.

## Problem 6: A top coat that prefers A over a substrate that prefers B

The top coat prefers A and the substrate prefers B, with $D_t=$ −0.2 mN/m and $D_b=$ 0.2 mN/m. The model film has an assumed period $L_0=$ 30 nm and an assumed A–B interfacial energy $\gamma=$ 1 mN/m. Decide whether the walls are neutral, and find the thicknesses at which parallel lamellae have the lower energy. Compare with two walls of equal preference and the same magnitudes.

### Solution

**Statement.** The walls are not neutral. The stack with B at the substrate and A at the top coat gains $G=$ 0.200 mN/m over perpendicular lamellae at every thickness $d=mL_0$ with half-integer $m$. In the model film, parallel lamellae have the lower energy at every thickness above 90.2 nm.

**Proof.** *Wall energy.* The signed sum $D_b+D_t$ is zero, so stacks with the same block at both walls gain nothing (Problem 2). The stack with B below and A above has the wall energy $-(D_b-D_t)/2=-G$. Its gain equals that of two walls which both prefer A, or both prefer B, with the same magnitudes.

*Windows.* The edges follow from $m(s-1)^2(s+2)=G/\gamma$ with $d=msL_0$:

| $m$ | Unstrained $d$ (nm) | Lower edge (nm) | Upper edge (nm) |
|---|---|---|---|
| 1/2 | 15 | 9.13 | 20.2 |
| 3/2 | 45 | 35.1 | 54.2 |
| 5/2 | 75 | 62.4 | 86.9 |
| 7/2 | 105 | 90.2 | 119 |
| 9/2 | 135 | 118 | 151 |

*Gaps.* Between the windows 5/2 and 7/2, $u=3$ and $\gamma w=$ 0.251 mN/m. This exceeds $G$, and the gap is open. Between 7/2 and 9/2, $u=4$ and $\gamma w=$ 0.188 mN/m. This is below $G$, and the gap is closed. By Problem 5 all later gaps are closed as well, which proves the statement about thick films.

Inside an open gap, the stack that satisfies both walls lies above the perpendicular lamellae. Stacks with equal end blocks have no wall gain and a strain cost that is zero or positive. They tie with the perpendicular lamellae at $d=nL_0$ with integer $n$ and lie above them elsewhere. The perpendicular lamellae thus have the lowest energy in the gap, shared at $d=nL_0$ with the unstrained stacks. This follows from the misfit of the thickness, since $G$ is unchanged.

*Comparison with equal preferences.* The table gives $\Delta F$ for the cheapest stack that satisfies both walls:

| Thickness | Opposite preferences (mN/m) | Equal preferences (mN/m) |
|---|---|---|
| 45 nm | −0.200 | 0.144 |
| 60 nm | 0.0800 | −0.200 |

At the first thickness the opposite walls favour parallel lamellae, and the equal walls do not. At the second thickness the roles are exchanged. Reversing the sign of one preference has moved the unstrained thicknesses by $L_0/2$ and left the gain at a fitting thickness as it was.

*Consequence for tuning.* If the substrate alone is made neutral, $D_b=0$ and the gain falls to $|D_t|/2=$ 0.100 mN/m. All four stacks of Problem 2 then have the wall energy $\pm D_t/2$, so a stack with this gain exists for integer and for half-integer $m$. The gain vanishes when the top coat is made neutral too.